Dear colleague,

When you estimate a variational energy from weighted samples, the sampling density with the smallest asymptotic error bar is $\Psi^2$ multiplied by the absolute deviation of the local energy from its mean. I will derive this for you twice, first from limit theorems and an integral inequality, then from counting statistics and a Lagrange multiplier. Li⁺ with a Gaussian orbital supplies the numbers and a case on which to check the premises.

## The statement

Let $R$ stand for all electron coordinates, and let $\Psi(R)$ be a real, normalisable trial function that is nonzero almost everywhere. Define the normalised density and the local energy by

$$p=\frac{\Psi^2}{\int\Psi^2\,dR},\qquad E_L=\frac{H\Psi}{\Psi}.$$

Angle brackets denote averages over $p$. The quantity to be estimated is the variational energy $E=\langle E_L\rangle$. I write

$$D=E_L-E,\qquad m=\langle|D|\rangle,\qquad \sigma^2=\langle D^2\rangle=\operatorname{var}(E_L),$$

so that $\langle D\rangle=0$. I take $m$ to be finite and $D$ to be nonzero almost everywhere.

You draw $N$ independent configurations $R_i$ from a normalised density $q$. Call $q$ admissible if it is positive almost everywhere. The self-normalised estimator is

$$\hat E=\frac{\sum_i w(R_i)E_L(R_i)}{\sum_i w(R_i)},\qquad w=\frac{\Psi^2}{q}. \tag{1}$$

A constant factor in $w$ cancels, so you can evaluate (1) without knowing the normalisation of $\Psi$. For the same reason I may replace $w$ by $v=p/q$ in the analysis.

By the asymptotic variance $V[q]$ I mean the variance of the normal distribution to which $\sqrt N(\hat E-E)$ converges. The asymptotic standard error is then $\sqrt{V/N}$. The result has two parts. The first is

$$V[q]=\int\frac{p^2D^2}{q}\,dR. \tag{2}$$

The second is that this integral is minimised by

$$q_*=\frac{p\,|D|}{m},\qquad V[q_*]=m^2\le\sigma^2. \tag{3}$$

Setting $q=p$ in (2) gives $\sigma^2$, so (3) compares the best density with direct sampling of $\Psi^2$ at equal $N$.

## First route: limit theorems and the Cauchy–Schwarz inequality

Subtract $E$ from both sides of (1) and multiply by $\sqrt N$. With $v_i=v(R_i)$ and $D_i=D(R_i)$, this gives for every $N$

$$\sqrt N(\hat E-E)=\frac{N^{-1/2}\sum_i v_iD_i}{N^{-1}\sum_i v_i}. \tag{4}$$

The denominator is an average of independent, identically distributed positive numbers. Because $q$ is admissible, their mean is

$$\int q\,v\,dR=\int p\,dR=1.$$

By the strong law of large numbers, which requires a finite mean, the denominator converges to 1 with probability one.

The terms in the numerator are also independent and identically distributed. Their first two moments are

$$\int q\,vD\,dR=\langle D\rangle=0,\qquad \int q\,v^2D^2\,dR=\int\frac{p^2D^2}{q}\,dR.$$

Suppose the last integral is finite. The central limit theorem then says that the numerator converges in distribution to a normal variable with mean zero and this integral as its variance. By Slutsky's theorem, division by a quantity that converges in probability to 1 leaves the limiting distribution unchanged. This proves (2).

To find the minimum, split $p|D|$ into two factors and apply the Cauchy–Schwarz inequality:

$$m^2=\left(\int\frac{p|D|}{\sqrt q}\,\sqrt q\,dR\right)^2\le\int\frac{p^2D^2}{q}\,dR\int q\,dR=V[q].$$

Equality holds when the two factors are proportional, that is, when $q\propto p|D|$. Normalisation fixes the constant at $1/m$, which gives $q_*$. This density is admissible because $p$ and $D$ are nonzero almost everywhere.

The cost of any other choice follows from expanding a square and using $\int q\,dR=\int q_*\,dR=1$:

$$V[q]-m^2=m^2\int\frac{(q-q_*)^2}{q}\,dR. \tag{5}$$

The minimiser is therefore unique up to a set of measure zero. For $q=p$, equation (5) reads

$$\sigma^2-m^2=\big\langle(|D|-m)^2\big\rangle\ge0,$$

which completes (3). What you gain over direct sampling is the variance of $|D|$, and it is positive unless $|D|$ is constant.

At the optimum, $vD=m\operatorname{sgn}D$. Since $\langle D\rangle=0$, the regions $D>0$ and $D<0$ each contribute $m/2$ to $\langle|D|\rangle$, so each has probability 1/2 under $q_*$. The sum in the numerator of (4) is then a symmetric random walk with steps $\pm m$, and every sample contributes the same amount to its variance.

## Second route: counting statistics and a Lagrange multiplier

Start again from (1), now with $\sigma^2$ finite, and treat the calculation as a counting experiment. Divide configuration space into finitely many cells, labelled $k$, with probabilities $p_k>0$ under $p$. Let $e_k$ and $\tau_k^2$ be the mean and variance of $E_L$ under $p$ restricted to cell $k$. Then $\sum_kp_ke_k=E$, and the mean square of $D$ in the cell is

$$d_k^2=(e_k-E)^2+\tau_k^2.$$

We choose $d_k$ as the positive root; it is nonzero by our premise on $D$.

Let the sampler pick cell $k$ with probability $q_k>0$ and then draw a point within it in proportion to $p$. Its density in that cell is $q=p\,q_k/p_k$, so the weight has the constant value $v_k=p_k/q_k$. Suppose $n_k$ of the $N$ points fall in cell $k$. Write $f_k=n_k/N$, and let $\bar e_k$ be the average of their local energies. Equation (1) becomes

$$\hat E=\frac{\sum_kv_kf_k\bar e_k}{\sum_kv_kf_k}.$$

There are two sources of noise. The counts are multinomial, with

$$\operatorname{cov}(f_k,f_l)=\frac{q_k\delta_{kl}-q_kq_l}{N}.$$

For given nonzero counts, the cell averages are independent, with means $e_k$ and variances $\tau_k^2/n_k$. As $N$ grows, the probability of an empty cell tends to zero and $n_k/N$ tends to $q_k$. Both sets of fluctuations, multiplied by $\sqrt N$, become normal. The limiting variances of the second set are $\tau_k^2/q_k$ whatever the fluctuations of the counts, so the two sets are asymptotically independent.

The estimator is a smooth function of finitely many asymptotically normal variables. Linear error propagation, the delta method, therefore gives its asymptotic variance. At $f_k=q_k$ and $\bar e_k=e_k$ the denominator is 1, the estimator equals $E$, and its derivatives are

$$\frac{\partial\hat E}{\partial f_k}=v_k(e_k-E),\qquad \frac{\partial\hat E}{\partial\bar e_k}=p_k.$$

Combining them with the covariances gives

$$V=\sum_k\frac{p_k^2(e_k-E)^2}{q_k}-\Big[\sum_kp_k(e_k-E)\Big]^2+\sum_k\frac{p_k^2\tau_k^2}{q_k}.$$

The bracket comes from the correlation between counts at fixed $N$, and it vanishes because $\sum_kp_ke_k=E$. What remains is

$$V=\sum_k\frac{p_k^2d_k^2}{q_k}. \tag{6}$$

The integral of $p^2D^2/q$ over cell $k$ is $v_kp_kd_k^2$, which is the $k$th term of (6). We have thus recovered (2) for every sampler of this kind.

Next, impose $\sum_kq_k=1$ with a multiplier $\lambda>0$ and minimise

$$\sum_k\left(\frac{p_k^2d_k^2}{q_k}+\lambda q_k\right).$$

Each term depends on a single $q_k$ and has the positive second derivative $2p_k^2d_k^2/q_k^3$. Its stationary point, $q_k=p_kd_k/\sqrt\lambda$, is therefore its global minimum on $q_k>0$. The constraint fixes $\sqrt\lambda=M$, where $M=\sum_kp_kd_k$, and so

$$q_k=\frac{p_kd_k}{M},\qquad V_{\min}=M^2\le\sigma^2. \tag{7}$$

The inequality holds because $q_k=p_k$ is one of the competing choices, and for it (6) equals $\sigma^2$.

It remains to refine the cells. Choose a cutoff $L$, sort the configurations with $|D|<L$ into bands of $|D|$ of width at most $h$, and put those with $|D|\ge L$ into one last cell. Discard cells of zero probability. Let $d(R)$ be the step function equal to $d_k$ in cell $k$.

Within a band, $d$ and $|D|$ differ by at most $h$. In the last cell both are at least $L$, so their difference is at most $d+|D|\le(d^2+D^2)/L$. Since $\langle d^2\rangle=\langle D^2\rangle=\sigma^2$,

$$\big\langle\,\big|d-|D|\big|\,\big\rangle\le h+\frac{2\sigma^2}{L}.$$

Let $h\to0$ and $L\to\infty$. Then $M=\langle d\rangle$ tends to $m$, and the best cell density $p\,d/M$ tends to $p|D|/m$ in the sense that the integral of their absolute difference vanishes. The inequality in (7) survives the limit and gives $m^2\le\sigma^2$.

Finally, the termwise minimisation can be made at each point $R$, with the limiting multiplier $\lambda=m^2$:

$$\frac{p^2D^2}{q}+m^2q\ge2m\,p|D|,$$

with equality at $q=p|D|/m$. Integration gives $V[q]+m^2\ge2m^2$. No admissible density, of step form or otherwise, brings the integral (2) below $m^2$, and (3) is established a second time.

## Li⁺ with a Gaussian orbital

Use atomic units, with lengths in bohr and energies in hartree. For a fixed point nucleus of charge $Z=3$, take the nonrelativistic Hamiltonian and a spin singlet with the spatial function $\Psi$:

$$H=-\tfrac12\nabla_1^2-\tfrac12\nabla_2^2-\frac Z{r_1}-\frac Z{r_2}+\frac1{r_{12}},\qquad \Psi=e^{-a(r_1^2+r_2^2)}.$$

All the numbers below belong to this model trial function. Each electron contributes $3a-2a^2r^2$ to the local kinetic energy. Introduce $\mathbf x=\sqrt{2a}\,\mathbf r_1$, $\mathbf y=\sqrt{2a}\,\mathbf r_2$, $s=|\mathbf x-\mathbf y|$ and $\rho^2=x^2+y^2$. Then $p\propto e^{-\rho^2}$ and

$$E_L=6a-a\rho^2-\sqrt{2a}\,W,\qquad W=\frac Zx+\frac Zy-\frac1s.$$

**The missing cusp.** The local kinetic energy of an orbital $\phi(r)$ contains $-\phi'/(r\phi)$, which cancels the divergence of $-Z/r$ if $\phi'/\phi\to-Z$ at the nucleus. The Gaussian has zero slope there, so $D$ diverges as $-Z/r_1$. The term $1/r_{12}$ is likewise uncancelled. Near each such coalescence, $\langle|D|^n\rangle$ contains $\int r^{2-n}\,dr$, which converges for $n<3$ and diverges for $n\ge3$.

Thus $m$ and $\sigma^2$ are finite, but the fourth moment is not. If you sample $p$ directly, your sample variance itself has infinite variance. The optimal density instead grows as $1/r_1$ near the nucleus, which is integrable, and the weight falls in proportion to $r_1$. The product $vD$ stays at $\pm m$ and has finite moments of every order.

**The variance under direct sampling.** The length $x$ has the density $4x^2e^{-x^2}/\sqrt\pi$, so $\langle1/x\rangle=2/\sqrt\pi$ and $\langle1/x^2\rangle=2$. The vector $\mathbf x-\mathbf y$ is Gaussian and wider by $\sqrt2$, so $\langle1/s\rangle=\sqrt{2/\pi}$ and $\langle1/s^2\rangle=1$. Averaging $1/s$ over $\mathbf y$ gives $\operatorname{erf}(x)/x$, the potential of a Gaussian charge. Hence

$$\Big\langle\frac1{xs}\Big\rangle=\frac4{\sqrt\pi}\int_0^\infty e^{-x^2}\operatorname{erf}(x)\,dx=1.$$

With $\mathbf x$ and $\mathbf y$ independent, these averages give

$$\langle W\rangle=\frac{4Z-\sqrt2}{\sqrt\pi},\qquad \langle W^2\rangle=\Big(4+\frac8\pi\Big)Z^2-4Z+1.$$

The radius $\rho$ has the density $\rho^5e^{-\rho^2}$, independent of the direction in six dimensions. The mean and variance of $\rho^2$ are both 3. Since $W$ is $1/\rho$ times a function of direction, $\langle\rho^2W\rangle=\tfrac52\langle W\rangle$, and the covariance of $\rho^2$ and $W$ is $-\langle W\rangle/2$.

The energy $E=3a-\sqrt{2a}\,\langle W\rangle$ is lowest at $a=\langle W\rangle^2/18$, where $E=-3a$. I adopt this exponent, which is 1.982 bohr⁻² and gives an energy of −5.945 hartree. With $b=\sqrt{2/a}=6/\langle W\rangle$,

$$\frac Da=9-\rho^2-bW.$$

Adding the two variances and twice the covariance gives

$$\frac{\sigma^2}{a^2}=3+\big(b^2\langle W^2\rangle-36\big)-6=b^2\langle W^2\rangle-39.$$

**The minimum.** Write $D/a=u+b/s$, where $u=9-x^2-y^2-bZ(1/x+1/y)$. At fixed $x$ and $y$, the distance $s$ has the density $s/(2xy)$ between $|x-y|$ and $x+y$. Let $[z]_+$ denote the larger of $z$ and zero. Because $\langle D\rangle=0$, we have $m=2\langle[D]_+\rangle$. The integral of $[us+b]_+$ over $s$ is

$$J=\frac{[u(x+y)+b]_+^2-[u|x-y|+b]_+^2}{2u},$$

continued through $u=0$ by its limit. Therefore

$$m=\frac{16a}{\pi}\int_0^\infty\!\!\int_0^\infty xy\,e^{-x^2-y^2}J\,dx\,dy.$$

Numerical quadrature gives a mean absolute deviation of 3.19 hartree. The last column of the table is $N=V/\delta^2$, the number of samples at which the asymptotic standard error equals a target $\delta$ of 0.001 hartree.

| Density | $V$ (hartree²) | $\sqrt V$ (hartree) | $N$ |
|---|---|---|---|
| $p$ | 36.8 | 6.06 | 3.68 × 10⁷ |
| $q_*$ | 10.2 | 3.19 | 1.02 × 10⁷ |

The optimal density reduces the required number of samples by a factor of 3.6. Both rows estimate the same $E$, because the trial function is the same.

## What each route assumes

**Both routes** assume independent draws, a fixed trial function, an admissible density chosen in advance, and the limit $N\to\infty$. Both measure cost by the number of samples. Both take $D$ to be nonzero almost everywhere. For Li⁺ this holds because $D$ is analytic and nonconstant on the connected region outside the coalescences, so its zeros form a set of measure zero.

**The first route** needs a finite $m$ and a finite integral (2). It requires neither a finite $\sigma^2$ nor a finite variance of the weights, since the denominator of (4) is handled by the law of large numbers.

That freedom is needed for Li⁺. At the optimum the second moment of the weight is

$$\int q_*v^2\,dR=m\,\Big\langle\frac1{|D|}\Big\rangle.$$

Take a bundle of lines that avoid the coalescences and run from a region with $D<0$ to one with $D>0$. On each line $D$ is smooth and has a zero, near which $|D|$ is at most a constant times the distance from that zero. The integral of $1/|D|$ along each line diverges, so the weights have infinite variance. The first route nevertheless applies at $q_*$ and shows that the limiting distribution there has variance $m^2$.

**The second route** needs a finite $\sigma^2$, both for the fluctuations within cells and for the bound on the last cell. Its statistical argument assumes finitely many cells, each with a constant weight, and takes $N\to\infty$ before refining them. It identifies (2) as a sampling variance for these step weights, and it minimises the integral over all admissible densities. For Li⁺, $q_*/p$ is not a step function, so no finite set of cells attains $m^2$. This route shows that samplers with bounded weights come arbitrarily close to it.

**Building $q_*$ by either route** assumes that you know $E$. Suppose you substitute a preliminary value $E'\ne E$ and sample in proportion to $p|E_L-E'|$. Equation (2) becomes

$$V=\big\langle|E_L-E'|\big\rangle\,\Big\langle\frac{D^2}{|E_L-E'|}\Big\rangle.$$

In our Li⁺ model $E_L$ takes every real value, and $D^2$ is nonzero where $E_L$ crosses $E'$. The argument with the bundle of lines now makes the integral (2) itself infinite.

A positive offset removes this divergence. Suppose you know that $|E'-E|\le\epsilon$, and choose

$$q=\frac{p\,g}{\langle g\rangle},\qquad g=|E_L-E'|+\epsilon.$$

The weights are then bounded by $\langle g\rangle/\epsilon$. The triangle inequality gives $|D|\le g\le|D|+2\epsilon$, and hence

$$m^2\le V=\langle g\rangle\Big\langle\frac{D^2}{g}\Big\rangle\le m\,(m+2\epsilon).$$

For Li⁺, with the energy known beforehand to within 0.1 hartree, your asymptotic variance is at most 10.8 hartree², compared with the minimum of 10.2 hartree² and with 36.8 hartree² for direct sampling of $\Psi^2$.